# Thermionic emission through Landau levels at a fixed band-edge barrier

Electrons in a semiconductor leave over a flat potential barrier whose normal is the $z$ axis. A magnetic field $B$ points along $z$, so the Landau orbits lie in the plane of the contact. The problem is to find how the field changes the charge and heat carried over the barrier, and under which conditions the answer holds.

The algebra uses atomic units, $\hbar=e=m_e=1$, and $T$ stands for the thermal energy $kT$. The conduction band is parabolic and isotropic with mass $m$. The potential depends on $z$ alone. Each orbital state holds two electrons, and Zeeman splitting is left out. The height $W$ is the energy of the classical band edge at the barrier top, measured from the chemical potential of the emitter. "Classical" means that the zero-point energy of the orbital motion is not included in $W$. Until part (f), $W$ is held fixed as $B$ changes. $J$ is the magnitude of the one-way current density.

## (a) Transverse states

**Find the energies of the in-plane motion and the number of states per unit area in each level.**

Take the vector potential $\mathbf A=(0,Bx,0)$. The electron has charge $-1$, so its kinetic momentum is $\mathbf p+\mathbf A$, and

$$H=\frac{p_x^2+(p_y+Bx)^2}{2m}+\frac{p_z^2}{2m}+U(z).$$

The first term contains no $z$ and the other two contain no $x$ or $y$. The motions therefore separate, and the barrier cannot change the in-plane state. For a plane wave $e^{ik_yy}$,

$$\frac{(k_y+Bx)^2}{2m}=\frac{m\omega_c^2}{2}(x-x_0)^2,\qquad \omega_c=\frac Bm,\qquad x_0=-\frac{k_y}{B}.$$

This is a harmonic oscillator centred at $x_0$, with energies

$$E_n=\omega_c\left(n+\tfrac12\right),\qquad n=0,1,2,\dots$$

In a sample of sides $L_x$ and $L_y$, the allowed $k_y$ are spaced by $2\pi/L_y$. The centre must lie within the length $L_x$, so $k_y$ covers a range $BL_x$. The count is $BL_xL_y/2\pi$, which gives $B/2\pi$ states per unit area, per level and per spin.

## (b) Current in the Landau channels

**Write the current over the barrier for Fermi statistics, with unit transmission above the top and none below.**

Each in-plane state is a one-dimensional channel. Let $\varepsilon=k^2/2m$ be the longitudinal kinetic energy at the barrier top. A channel has $dk/2\pi$ states per unit length, moving with velocity $v=d\varepsilon/dk$. Hence $v\,dk=d\varepsilon$, and its particle flux is

$$\int_0^\infty\frac{dk}{2\pi}\,v f=\frac1{2\pi}\int_0^\infty d\varepsilon\,f(W+\varepsilon+E_n),\qquad f(E)=\frac1{e^{E/T}+1}.$$

The occupation is that of the emitter, because total energy is conserved on the way to the top. The integrand has the antiderivative $-T\ln\left(1+e^{-(W+\varepsilon+E_n)/T}\right)$, which vanishes at the upper limit. Including two spins and the level degeneracy,

$$J(B)=2\,\frac{B}{2\pi}\,\frac{T}{2\pi}\sum_{n=0}^\infty\ln\left(1+e^{-(W+E_n)/T}\right).$$

## (c) The thermal factor

**For $W\gg T$, find the ratio $J(B)/J(0)$ and its limits for weak and strong fields.**

When $W\gg T$ the exponential is small, and $\ln(1+y)\approx y$. The remaining sum is geometric. With $x=\omega_c/2T$,

$$\sum_{n=0}^\infty e^{-E_n/T}=\frac{e^{-x}}{1-e^{-2x}}=\frac1{e^{x}-e^{-x}}=\frac1{2\sinh x}.$$

Therefore

$$J(B)=\frac{BT}{4\pi^2\sinh x}\,e^{-W/T}.$$

At zero field the in-plane sum per area and spin is an integral over plane waves:

$$\int\frac{d^2k}{(2\pi)^2}e^{-k^2/2mT}=\frac1{2\pi}\int_0^\infty k\,dk\,e^{-k^2/2mT}=\frac{mT}{2\pi}.$$

The spin factor 2 and the longitudinal factor $T/2\pi$ then give the Richardson law,

$$J(0)=\frac{mT^2}{2\pi^2}e^{-W/T}.$$

Since $x=B/2mT$, we may put $B=2mTx$ in $J(B)$. The result is

$$\boxed{\frac{J(B)}{J(0)}=F(x)=\frac{x}{\sinh x},\qquad x=\frac{\hbar\omega_c}{2kT}}$$

where the last expression is in ordinary units.

For small $x$, $\sinh x\approx x+x^3/6$, so $F\approx1-x^2/6$. For large $x$, $\sinh x\approx e^x/2$, so $F\approx2xe^{-x}$. In that limit the lowest level carries nearly all the current. Its degeneracy grows in proportion to $B$, but its energy $\omega_c/2=xT$ adds to the barrier, and the exponential wins.

The reduction at any field follows from the shape of the Boltzmann factor. The field gathers the states of the energy interval from $n\omega_c$ to $(n+1)\omega_c$ at its midpoint. The function $e^{-E/T}$ is convex, so its midpoint value lies below its average over the interval. The total weight therefore falls, although the number of states is conserved.

Both the degeneracy and the factor can be tested without using the oscillator solution. A particle on a periodic square lattice with 16 flux quanta was diagonalized for 20 and 40 sites a side, with the temperature scaled to keep $x=1.0053$. Each lattice has 16 states in its lowest level, as the count in (a) requires. The ratios of the thermal sums with and without field are 0.8691 and 0.8544. The leading lattice error varies as the square of the spacing, and removing it gives

$$\frac{4(0.8544)-0.8691}{3}=0.8495,$$

in agreement with $x/\sinh x=0.8495$.

## (d) When the emitter is not dilute

**Keep Fermi statistics for $W>0$ and find the leading correction to the factor.**

Expand the logarithm in (b) as $\ln(1+y)=\sum_{j\ge1}(-1)^{j+1}y^j/j$. For $W>0$ the double sum converges absolutely, so the sum over $n$ may be done first. It gives $1/(2\sinh jx)$, and

$$J(B)=\frac{BT}{2\pi^2}\sum_{j=1}^\infty\frac{(-1)^{j+1}}{j}\frac{e^{-jW/T}}{2\sinh jx}
=\frac{mT^2}{2\pi^2}\sum_{j=1}^\infty\frac{(-1)^{j+1}}{j^2}e^{-jW/T}F(jx).$$

The second form uses $B=2mTx$ and $x/\sinh jx=F(jx)/j$. Each term has its own thermal factor, so no common factor can be taken out. Keeping $j=1,2$ in $J(B)$ and $J(0)$, and expanding their ratio to first order in $e^{-W/T}$,

$$\frac{J(B)}{J(0)}\approx F(x)\left[1+\frac{e^{-W/T}}4\left(1-\frac{F(2x)}{F(x)}\right)\right],\qquad \frac{F(2x)}{F(x)}=\frac{2\sinh x}{\sinh2x}=\frac1{\cosh x}.$$

The correction is positive. For $x=1.0026$, direct summation and integration at $W=0.5\,T$ give a ratio of 0.884, against $F=0.850$. In the example below $W/T=23.2$, and the correction is negligible.

## (e) Heat flow and apparent activation energy

**For $W\gg T$, find the mean energy carried per electron, measured from the emitter's chemical potential, and the slope of a Richardson plot.**

The flux has longitudinal weight $e^{-\varepsilon/T}d\varepsilon$, whose mean energy is $T$. This mean is over crossing electrons, so it exceeds the $T/2$ of electrons in a volume. The in-plane mean follows from $Z=1/[2\sinh(\beta\omega_c/2)]$, with $\beta=1/T$:

$$\langle E_\perp\rangle=-\frac{d\ln Z}{d\beta}=\frac{\omega_c}2\coth x=T\,x\coth x.$$

The mean energy per electron and the heat current are therefore

$$\bar E=W+T(1+x\coth x),\qquad J_Q=J\,\bar E.$$

At zero field $x\coth x\to1$ and $\bar E=W+2T$. Since $x\coth x>1$ for $x>0$, the field raises the energy per electron while it lowers their number.

A Richardson plot shows $\ln(J/T^2)$ against $-1/T=-\beta$. With $W$ and $B$ fixed,

$$\ln\frac J{T^2}=\text{const}-\beta W+\ln x-\ln\sinh x,\qquad\frac{dx}{d\beta}=\frac{\omega_c}2=xT.$$

The slope is

$$-\frac{d}{d\beta}\ln\frac J{T^2}=W-xT\left(\frac1x-\coth x\right)=W+T(x\coth x-1).$$

For small $x$ it exceeds $W$ by about $Tx^2/3$. For large $x$ it tends to $W+\omega_c/2-T$. A plot analysed with the zero-field law would thus return too high a barrier.

## (f) What is held fixed

**Find the field dependence when (i) the barrier is counted to the lowest Landau level, (ii) the emitter density and band bending are fixed, and (iii) a Schottky contact is held at fixed forward bias.**

(i) Let $W_0=W+\omega_c/2$ be fixed instead of $W$. Then $e^{-W/T}=e^{-W_0/T}e^{x}$, and comparison with a zero-field barrier of the same height $W_0$ gives

$$\frac{J(B)}{J(0)}=\frac{xe^x}{\sinh x}=\frac{2x}{1-e^{-2x}}>1,$$

because $1-e^{-2x}<2x$. The field now increases the current: the levels become more degenerate, and the zero-point cost has been absorbed into the barrier.

(ii) Let the bulk band edge lie $\xi$ above the chemical potential, and let the bands bend up by $U_b$, so that $W=\xi+U_b$. For a dilute gas the longitudinal integral is $\int dk\,e^{-k^2/2mT}/2\pi=\sqrt{mT/2\pi}$, and the in-plane sum carries $F$:

$$n=2\left(\frac{mT}{2\pi}\right)^{3/2}F\,e^{-\xi/T}.$$

Eliminating $Fe^{-\xi/T}$ from $J$ gives

$$J=\frac{mT^2}{2\pi^2}F\,e^{-(\xi+U_b)/T}=n\sqrt{\frac{T}{2\pi m}}\,e^{-U_b/T}.$$

At fixed $n$ and $U_b$ the factor cancels. Its origin is the reduced number of thermally available states, and a fixed density compensates for that by moving the chemical potential.

(iii) Let the band edge at the contact stay at a height $\Phi$ above the metal's Fermi level. A forward bias $V$ raises the semiconductor's chemical potential by $V$, so $W=\Phi-V$. This is fixed at fixed bias, and $F(x)$ applies. The doping still fixes $n$, so $\xi$ shifts by $T\ln F$, and the band bending takes up the opposite shift. Electrons coming from the metal meet the height $\Phi$ at any bias, so the reverse current does not depend on $V$. At $V=0$ the two one-way currents must balance, so the reverse current is the forward one with $W=\Phi$. The net current is

$$J_{\rm net}=\frac{mT^2}{2\pi^2}F(x)\,e^{-\Phi/T}\left(e^{V/T}-1\right).$$

The sharp cut-off at the barrier top is not essential. If an electron crosses with probability $D(\varepsilon)$, where $\varepsilon$ may be negative for tunnelling, the Boltzmann current contains the product

$$\left[\int d\varepsilon\,D(\varepsilon)e^{-\varepsilon/T}\right]\left[\sum_n e^{-E_n/T}\right].$$

The first bracket cancels from the ratio if the field leaves $D$ unchanged. A tilted field, or scattering that mixes the levels with the longitudinal motion, would break this separation.

## (g) A gallium arsenide contact

**Evaluate the currents for a Schottky contact on n-type GaAs at 100 K and 10 T, with $\Phi=0.8$ eV and a forward bias of 0.6 V. Take $m=0.067$ electron masses.**

The barrier is $W=0.8-0.6=0.2$ eV. The thermal energy is 0.008617 eV and the Landau spacing is 0.017279 eV, so

$$x=\frac{0.017279}{2(0.008617)}=1.003,\qquad F=\frac{x}{\sinh x}=0.850.$$

The Richardson constant for this mass is 8.052 A/(cm² K²). At zero field

$$J(0)=8.052\times100^2\times e^{-23.21}=6.70\times10^{-6}\ \text{A/cm}^2.$$

In the field the current is $0.850\,J(0)=5.70\times10^{-6}$ A/cm². An explicit sum over levels, with integration over longitudinal momentum, gives the same value.

The mean energy per electron rises from 0.2172 eV to

$$0.2+0.008617\,(1+1.003\coth1.003)=0.2200\ \text{eV}.$$

The heat flow falls from $1.456\times10^{-6}$ to $1.254\times10^{-6}$ W/cm². This is a 14% reduction, slightly less than the 15% reduction of the current. The Richardson slope is 0.2027 eV, about 0.003 eV above $W$.

The choice of fixed quantity matters more than these shifts. Counting the same barrier to the lowest Landau level changes the current ratio from 0.850 to 2.32. Fixing the density and band bending gives 0.999.

At 100 K the factor is 0.959 at 5 T and 0.703 at 15 T. At 10 T it rises to 0.959 at 200 K and 0.982 at 300 K.

## (h) Comparison with a real contact

**Estimate which neglected effects change the field ratio, and which change the absolute current.**

The mass, relative permittivity 12.9, barrier, doping $10^{15}$ cm⁻³ and mobility 50 000 cm²/(V s) are model inputs, chosen to be roughly typical of lightly doped GaAs. A field of 10 T at 100 K is a laboratory condition. At room temperature the same field lowers the model current by about 2%. One assumption that can fail in a real contact is that of a laterally uniform barrier. A Gaussian spread with an assumed standard deviation of 0.020 eV multiplies the absolute current by about 15. If the patches are much wider than the magnetic length, 8.1 nm, each patch carries the same $F$, and the ratio survives.

Tunnelling also matters for the absolute current. A WKB estimate for the parabolic depletion barrier, without image-force rounding, multiplies the zero-field current by about 1.9. The reason lies just below the top, where the barrier is nearly triangular with slope $\mathcal E$. At a depth $\delta$ the exponent in $D=e^{-K}$ is

$$K=2\int_0^{\delta/\mathcal E}\sqrt{2m(\delta-\mathcal Ez)}\,dz=\frac{4\sqrt{2m}\,\delta^{3/2}}{3\mathcal E}.$$

For $\delta=kT$ the barrier is 12.8 nm thick and $K\approx2.1$, so $D\approx0.12$. The Boltzmann weight there is larger than at the top by $e$, and these electrons add appreciably to the current. The estimate leaves out quantum reflection of electrons above the top. At an abrupt interface this reflection can outweigh the tunnelling gain, so the factor 1.9 shows only that tunnelling matters and does not predict the absolute current. In the same estimate the field ratio is nevertheless 0.852. It lies slightly above $F$, in the direction expected from (f): the band bending grows from 0.1619 to 0.1633 eV, which steepens the barrier and lowers $K$.

Image-force lowering is 0.0087 eV. It would multiply the absolute current by 2.7 if 0.8 eV were the barrier before lowering; here that value denotes the actual top. The lowering changes a little with the band bending, which alters the current by 0.2%. To that extent $W$ is not strictly fixed.

The remaining corrections are small in the following estimates, though the one for level broadening depends on an assumed width:

- A nonparabolic band with a gap of 1.5 eV gives 0.852 in place of 0.850.
- Zeeman splitting with $g=-0.44$ changes the current by 0.01%, which supports leaving spin splitting out for this material.
- Level broadening changes the current by 0.08% if each level is a Gaussian of standard deviation $\hbar/\tau$, with $\tau$ taken from the mobility. This is not an upper bound: small-angle scattering broadens the levels but hardly lowers the mobility, so the real width can be larger.
- About 4% of the donors are neutral in a rough estimate. This moves $\xi$, but not $W$ at fixed bias.

The estimated mean free path is about 400 nm, much longer than the 12.8 nm over which the potential falls by $kT$ from the top. This supports emission, rather than diffusion, as the limiting process. The peak electric field is 0.0067 MV/cm, far below the breakdown field of GaAs, which is roughly 0.4 MV/cm. The numerical output below lists the values used here.

## Calculated quantities

```
Lattice test: x = 1.0053, states in lowest level = 16
Lattice ratio, 20 and 40 sites a side: 0.8691, 0.8544
Lattice ratio extrapolated: 0.8495; x/sinh x: 0.8495
Rough GaAs inputs: mass 0.067 m_e, permittivity 12.9
Rough GaAs inputs: g factor -0.44, gap 1.5 eV
Metal barrier 0.8 eV, forward bias 0.6 V
Temperature 100 K, magnetic field 10 T
Doping 1.0e+15 cm^-3, mobility 50000 cm2/(V s)
Emission barrier W = 0.200 eV, W/kT = 23.21
kT = 0.008617 eV, Landau spacing = 0.017279 eV
x = 1.0026, x/sinh x = 0.8502
Richardson constant = 8.052 A/(cm2 K2)
Current at zero field = 6.7039e-06 A/cm2
Current in field, level sum = 5.6999e-06 A/cm2
Current ratio, direct = 0.8502
Mean energy at zero field = 0.21723 eV
Mean energy in field, direct = 0.21995 eV
Mean energy in field, formula = 0.21995 eV
Heat flow at zero field = 1.4563e-06 W/cm2
Heat flow in field = 1.2537e-06 W/cm2
Slope of ln(J/T^2) in field = 0.20271 eV
Ratio at W = 0.5 kT (near degeneracy) = 0.8842
Ratio if W is counted to lowest level = 2.3171
Ratio at fixed density and band bending = 0.9990
B = 5 T, T = 100 K: x = 0.5013, factor = 0.9593
B = 15 T, T = 100 K: x = 1.5038, factor = 0.7033
B = 10 T, T = 200 K: x = 0.5013, factor = 0.9593
B = 10 T, T = 300 K: x = 0.3342, factor = 0.9816
Bulk edge above chem. potential, B = 0: 0.03812 eV
Bulk edge above chem. potential, in field: 0.03673 eV
Band bending: 0.16188 eV (B = 0), 0.16327 eV (field)
Depletion width = 480 nm
Peak electric field = 0.00674 MV/cm
Tunnelling energy E00 = 0.000632 eV
Tunnelling multiplies zero-field current by 1.8700
Field ratio with tunnelling = 0.8520
Zeeman splitting = 0.000255 eV, current factor 1.000109
Field ratio with nonparabolic band = 0.8521
Image lowering at B = 0: 0.00867 eV
Image lowering multiplies current by 2.74
Its change with field alters current by 0.216 percent
Level broadening = 0.000346 eV, factor 1.00080
Neutral donor fraction in field (rough) = 0.036
Mean free path = 405 nm
Distance for a kT drop at the top = 12.8 nm
Magnetic length = 8.11 nm
Barrier spread 0.020 eV (rough) multiplies current by 14.8
```
